\section*{Cathode-short spacing for a thyristor under a fast voltage ramp}

\section*{Question}

I am trying to choose the spacing of stripe-shaped cathode shorts in a silicon thyristor. The p-base has a sheet resistance of $500$ ohm/square, the blocking junction has a capacitance of $1\ \mathrm{nF/cm^2}$, and the forward voltage rises at $1\ \mathrm{kV/\mu s}$. The lateral voltage drop in the p-base must not exceed $0.7$ V, so that the cathode emitter stays off.

I assumed that all the displacement current between two shorts flows towards one of them. That gave a drop of $RJL^2/2$ and a distance of about $0.53$ mm. Is this the spacing between the shorts? I am also uneasy about the constant capacitance, since the voltage may rise by a full kilovolt. What spacing follows from the data, and how far can I trust it?

\section*{Answer}

\subsection*{The current that the shorts must collect}

Let $L$ be the edge-to-edge distance between neighbouring shorts. The pitch of the pattern is larger than $L$ by the width of one short. Let $V(x)$ be the p-base potential relative to the cathode metal, with the short edges at $x=0$ and $x=L$. Positive $V$ forward-biases the cathode emitter.

As the blocking voltage $V_b$ rises, the depletion layer widens. Holes pushed out of its p-side must leave through the shorts. If $Q$ is the depletion charge per area, $C=dQ/dV_b$ and $r=dV_b/dt$, then
\begin{equation}
J=\frac{dQ}{dt}=\frac{dQ}{dV_b}\frac{dV_b}{dt}=Cr .
\end{equation}
With your numbers,
\begin{equation}
J=(10^{-9}\ \mathrm{F/cm^2})(10^9\ \mathrm{V/s})=1\ \mathrm{A/cm^2}.
\end{equation}

For now take $C$ as constant and the lateral flow as steady. Neglect emitter injection and transistor gain, and treat the p-base as a thin sheet of constant resistance $R$.

\subsection*{The lateral drop}

Let $K(x)$ be the current in the sheet per unit stripe length, counted positive towards increasing $x$. A strip of width $dx$ receives $J\,dx$ from below, so $K(x+dx)-K(x)=J\,dx$. Together with Ohm's law this gives
\begin{equation}
\frac{dK}{dx}=J,\qquad K=-\frac1R\frac{dV}{dx}
\quad\Longrightarrow\quad \frac{d^2V}{dx^2}=-RJ .
\end{equation}
Two integrations give $V=-RJx^2/2+Ax+B$. The condition $V(0)=0$ makes $B=0$. The condition $V(L)=0$ gives $AL=RJL^2/2$, so $A=RJL/2$. Hence
\begin{equation}
V(x)=\frac{RJ}{2}\,x(L-x).
\end{equation}
The slope $RJ(L/2-x)$ vanishes at $x=L/2$, and the curvature is negative, so the maximum lies there:
\begin{equation}
V_{\max}=\frac{RJ}{2}\,\frac L2\,\frac L2=\frac{RJL^2}{8}.
\end{equation}

At the middle $K=0$: current from the left half goes to the left short, and current from the right half to the right short. Your formula $RJa^2/2$ is correct for a region of length $a$ drained at one end only. Here $a=L/2$, which turns the factor $1/2$ into $1/8$. Your $0.53$ mm is therefore the distance from a short to the midpoint.

Setting $V_{\max}=U$ and solving for the spacing,
\begin{equation}
L=\sqrt{\frac{8U}{RCr}}
=\sqrt{\frac{8(0.7\ \mathrm V)}{(500\ \Omega)(1\ \mathrm{A/cm^2})}}
=\sqrt{0.0112\ \mathrm{cm^2}}=0.106\ \mathrm{cm}.
\end{equation}
The spacing is about $1.06$ mm. A resistor ladder of 200 sections, solved from Kirchhoff's laws with a search for the length that gives $0.7$ V, also yields $1.058$ mm.

At fixed $R$, $C$ and $U$, the spacing varies as $r^{-1/2}$. A fourfold ramp rate halves it to $0.529$ mm. If one of two neighbouring shorts is missing, the span between the remaining shorts grows, and the drop grows as the square of that span.

\subsection*{Is the thin-sheet picture good enough?}

To size the neglected effects I use rough silicon values: p-base doping $N_A=2\times10^{16}\ \mathrm{cm^{-3}}$ and hole mobility $400\ \mathrm{cm^2/Vs}$. The acceptor number per area is $N_s=1/(q\mu_pR)=3.12\times10^{13}\ \mathrm{cm^{-2}}$, so the thickness is $t=N_s/N_A=15.6\ \mu\mathrm m$.

Current must turn upwards to enter a short, which adds resistance near its edge. Place the edge at $x=0$, with the contact on the top face $y=t$ for $x<0$. Let $z=x+iy$ and $\zeta=e^{\pi z/t}$. The contact becomes $-1<\zeta<0$, and the insulating faces become the rest of the real axis. For a sheet current $I$ per unit stripe length flowing to the contact, the potential is
\begin{equation}
V=RI\,\frac t\pi\,\mathrm{Re}\,\operatorname{arcosh}(2\zeta+1).
\end{equation}
On the contact the argument lies between $-1$ and $1$, so the real part is zero. On the insulating faces the imaginary part is constant, so no current crosses them. Far from the edge $\operatorname{arcosh}u\simeq\ln(2u)$, and therefore
\begin{equation}
V\simeq RI\left(x+\frac{2\ln2}{\pi}\,t\right).
\end{equation}
The path is longer by $0.441t=6.9\ \mu\mathrm m$. To leading order in $t/L$, the current at the edge is $I=JL/2=0.0529$ A/cm, and the extra drop is
\begin{equation}
\Delta V=(500\ \Omega)(0.0529\ \mathrm{A/cm})(6.9\times10^{-4}\ \mathrm{cm})
\simeq0.018\ \mathrm V .
\end{equation}
A two-dimensional conduction calculation gives $0.0192$ V with 24 cells across the p-base; refining the mesh lowers this to about $0.0185$ V. Keeping the total at $0.7$ V requires a spacing shorter by about $2(0.441t)\simeq14\ \mu\mathrm m$, or $1.3\%$ of $L$. The thin-sheet approximation is a minor source of error here.

\subsection*{The capacitance cannot stay constant over 1 kV}

Your unease is justified. In a constant-capacitance silicon junction the peak field after a rise $\Delta V_b$ would be $C\Delta V_b/\varepsilon$. For $1$ kV this is $0.965$ MV/cm, nearly five times a rough breakdown field of $0.2$ MV/cm. The figure $1\ \mathrm{kV/\mu s}$ is a rate. It can be combined with constant $C$ over a limited voltage interval, but not over the whole kilovolt.

Consider instead an abrupt junction whose depletion layer lies mainly in an n-base with $N=10^{14}\ \mathrm{cm^{-3}}$. With distance $s$ measured from the junction, the field is $qN(W-s)/\varepsilon$. Its integral must equal the total potential:
\begin{equation}
\int_0^W\frac{qN(W-s)}{\varepsilon}\,ds=\frac{qNW^2}{2\varepsilon}=V_b+V_{\rm bi},
\qquad
W=\sqrt{\frac{2\varepsilon(V_b+V_{\rm bi})}{qN}} .
\end{equation}
Differentiating the integrated relation gives $(qNW/\varepsilon)\,dW/dV_b=1$. Since $Q=qNW$,
\begin{equation}
C=qN\frac{dW}{dV_b}=\frac{\varepsilon}{W}.
\end{equation}
The built-in voltage is $0.613$ V. The capacitance falls from $3.68\ \mathrm{nF/cm^2}$ at zero bias to $1\ \mathrm{nF/cm^2}$ at $7.7$ V and $0.091\ \mathrm{nF/cm^2}$ at $1$ kV. The peak field at $1$ kV is now $0.176$ MV/cm, below the rough breakdown value but close to it.

At zero bias the steady formula would predict $0.7\times3.68=2.58$ V, which seems to rule out the $1.06$ mm spacing. The surge is too short for that drop to develop, because part of the current first charges the emitter junction. With emitter capacitance $C_e$ per area, the sheet balance becomes $dK/dx=J-C_e\,\partial V/\partial t$, or
\begin{equation}
C_e\frac{\partial V}{\partial t}=\frac1R\frac{\partial^2V}{\partial x^2}+J(t).
\end{equation}
Without drive, the slowest mode that vanishes at both shorts is $\sin(\pi x/L)e^{-t/\tau}$, where $t$ now denotes time. Insertion gives $C_e/\tau=\pi^2/(RL^2)$, so
\begin{equation}
\tau=\frac{RC_eL^2}{\pi^2}.
\end{equation}
For an emitter doping of $10^{19}\ \mathrm{cm^{-3}}$, the zero-bias value is $C_e=42.7\ \mathrm{nF/cm^2}$ and $\tau=24$ ns.

Time integration with the varying blocking capacitance gives a peak drop of $0.39$ V at $27$ ns. By then $V_b=27$ V, and the blocking capacitance has fallen to
\begin{equation}
3.68\sqrt{\frac{0.613}{27.613}}\simeq0.55\ \mathrm{nF/cm^2}.
\end{equation}
This calculation starts the ramp at zero bias and holds $C_e$ at its zero-bias value. In this model the varying capacitance leaves room below $0.7$ V, although the initial displacement current is larger than $1\ \mathrm{A/cm^2}$.

\subsection*{What does the 0.7 V limit mean?}

The emitter has no sharp threshold. In a thin p-base with little recombination, injected electrons fall linearly from $n(0)=(n_i^2/N_A)e^{qV/kT}$ at the emitter to nearly zero at the blocking junction. Their diffusion current is
\begin{equation}
J_E=\frac{qD_nn(0)}{t}=\frac{qD_nn_i^2}{N_s}\,e^{qV/kT},
\end{equation}
where $t$ is again the p-base thickness and $N_s=N_At$. With a rough electron mobility of $1000\ \mathrm{cm^2/Vs}$ and $n_i=10^{10}\ \mathrm{cm^{-3}}$ at $300$ K, the law gives $J_E=7.6\ \mathrm{A/cm^2}$ at $0.7$ V. This already exceeds the displacement current.

A useful marker is the voltage at which $J_E=J$. Taking the logarithm,
\begin{equation}
V_{\rm on}=\frac{kT}{q}\ln\frac{JN_s}{qD_nn_i^2}.
\end{equation}
It is $0.647$ V at $300$ K, for which the spacing is $1.02$ mm. This marks substantial injection; it is not a calculated latching condition. Latching also depends on the gains of both internal transistors and on how injection changes the lateral potential.

Temperature matters more. The thermal integral over a parabolic band, $\int_0^\infty\sqrt E\,e^{-E/kT}dE$, varies as $T^{3/2}$, as the substitution $E=kTu$ shows. With fixed effective masses, the product of electron and hole densities then gives
\begin{equation}
n_i\propto T^{3/2}e^{-E_g/(2kT)} .
\end{equation}
I take the silicon gap from the Varshni form $E_g=1.17-4.73\times10^{-4}T^2/(T+636)$, in eV with $T$ in K. This gives $n_i=5.3\times10^{12}\ \mathrm{cm^{-3}}$ at $400$ K. If both mobilities vary roughly as $T^{-2}$, the sheet resistance rises to $889$ ohm/square and $V_{\rm on}$ falls to $0.44$ V. With $J$ still fixed at $1\ \mathrm{A/cm^2}$,
\begin{equation}
L_{400}=\sqrt{\frac{8(0.441\ \mathrm V)}{(889\ \Omega)(1\ \mathrm{A/cm^2})}}
=0.063\ \mathrm{cm}=0.63\ \mathrm{mm}.
\end{equation}
This is $40\%$ below the original spacing. The lower onset and the higher resistance both contribute.

\subsection*{Gain of the upper transistor}

The displacement current also forward-biases the anode junction, which injects holes into the n-base. Let a fraction $\alpha$ of the total current $J_{\rm tot}$ reach the blocking junction as holes. Before the cathode emitter injects, the steady balance is
\begin{equation}
J_{\rm tot}=J+\alpha J_{\rm tot}
\quad\Longrightarrow\quad
J_{\rm tot}=\frac{J}{1-\alpha}.
\end{equation}
Since $L$ varies as the inverse square root of the current, it is multiplied by $\sqrt{1-\alpha}$. A rough $\alpha=0.3$ raises the current to $1.43\ \mathrm{A/cm^2}$ and reduces the $0.7$ V spacing to $0.885$ mm.

This static gain needs time to build up. For a hole mobility of $450\ \mathrm{cm^2/Vs}$, the diffusion distance $\sqrt{2D_pt}$ during a $1\ \mu\mathrm s$ ramp is $48\ \mu\mathrm m$. In a $200\ \mu\mathrm m$ n-base, $86\ \mu\mathrm m$ remains undepleted at $1$ kV. Diffusion alone would therefore not carry most holes across in time, but the holes also drift. Where the injected holes are few compared with the doping, the field in the undepleted base moves electrons as far as the depletion edge advances, about $111\ \mu\mathrm m$ in this ramp. Holes, with roughly a third of the electron mobility, then drift about $37\ \mu\mathrm m$ towards the blocking junction. These distances are only a guide. The displaced electrons gather in the remaining $86\ \mu\mathrm m$ and must be neutralised by injected holes. If holes carry nearly all the anode current, their average density there approaches $111/86\simeq1.3$ times the doping, and low injection no longer holds. Drift and diffusion together are still comparable with the remaining base width, so the gain can become appreciable before the ramp ends. It is small during the early surge, and by the end of the ramp the displacement current has fallen well below $1\ \mathrm{A/cm^2}$.

\subsection*{Using the result for a real device}

The doping, mobility, base width and gain used above are rough values for a silicon thyristor of the kilovolt class. For such a device, constant capacitance over a full $1$ kV rise is the assumption that fails most plainly. At the $1.06$ mm spacing and $300$ K, replacing it by the varying junction capacitance and including emitter charging changes the peak drop from $0.7$ V to $0.39$ V. Hot operation acts in the other direction: at fixed displacement current it reduces the estimated spacing to $0.63$ mm. These changes were calculated separately and should not be multiplied together as a design formula. In particular, the $0.39$ V peak must not be compared with the $0.44$ V hot onset. Repeating the transient calculation with the $400$ K sheet resistance, built-in voltages and zero-bias emitter capacitance gives a peak of about $0.53$ V. Letting the emitter depletion capacitance rise with forward bias lowers it to about $0.48$ V. Both values lie above the hot onset, but both leave out injection itself, so the p-base does not actually reach them. Injected electrons need about $t^2/(2D_n)\simeq63$ ns to cross the p-base at $400$ K, and the electrons stored meanwhile must be neutralised by holes taken from the displacement current. Including this storage limits the peak to about $0.40$ V, reached near $90$ ns. That is below $0.44$ V, but the $0.44$ V marker belongs to $J=1\ \mathrm{A/cm^2}$, and by then the displacement current has fallen to about $0.3\ \mathrm{A/cm^2}$. The electron current reaching the blocking junction midway between the shorts rises to about $0.26\ \mathrm{A/cm^2}$, comparable with it. In this model the $1.06$ mm spacing therefore leaves little margin against injection at $400$ K.

For the problem as you stated it, use $1.06$ mm between short edges. For a device, solve the transient at its highest operating temperature, with its measured $C(V_b)$, sheet resistance and transistor gains, and include any carriers left from earlier conduction. The numerical output below lists most of the values used here.

\section*{Table of computed values}
\begin{verbatim}
Junction capacitance C: 1 nF/cm^2
p-base sheet resistance R: 500 ohm/square
Voltage rate r: 1 kV/us
Permitted drop U: 0.7 V
Displacement current J: 1 A/cm^2
Short spacing L, formula: 1.058 mm
Short spacing L, ladder: 1.058 mm
Half spacing: 0.5292 mm
Spacing at four times the rate: 0.5292 mm
Current to each short per length: 0.05292 A/cm
Largest lateral field: 26.46 V/cm
n-base doping, rough: 1e+14 cm^-3
p-base doping, rough: 2e+16 cm^-3
Emitter doping, rough: 1e+19 cm^-3
p-base hole mobility, rough: 400 cm^2/Vs
p-base electron mobility, rough: 1000 cm^2/Vs
p-base acceptors per area: 3.121e+13 cm^-2
p-base thickness: 15.6 um
Two-dimensional total drop: 0.7192 V
Two-dimensional extra drop: 0.0192 V
Edge-formula extra drop: 0.0182 V
Blocking-junction built-in voltage: 0.613 V
Junction capacitance at zero bias: 3.68 nF/cm^2
Bias where C is the stated value: 7.69 V
Junction capacitance at 1 kV: 0.0911 nF/cm^2
Depletion width at 1 kV: 114 um
Peak field at 1 kV, varying C: 0.176 MV/cm
Field at 1 kV if C were constant: 0.965 MV/cm
Breakdown field, rough: 0.2 MV/cm
p-base charge depleted at 1 kV: 3.65 %
Emitter capacitance at zero bias: 42.7 nF/cm^2
Slowest lateral time: 24.2 ns
Steady drop from zero-bias C: 2.58 V
Transient peak drop, varying C: 0.393 V
Time of transient peak: 27 ns
Intrinsic density at 300 K, rough: 1e+10 cm^-3
Injected current at 0.7 V, 300 K: 7.63 A/cm^2
Onset where injection equals J, 300 K: 0.647 V
Spacing for that onset, 300 K: 1.02 mm
Intrinsic density at 400 K: 5.28e+12 cm^-3
Sheet resistance at 400 K, rough: 889 ohm/square
Onset where injection equals J, 400 K: 0.441 V
Spacing for that onset, 400 K: 0.63 mm
pnp current gain alpha, rough: 0.3 (no unit)
Current with static pnp gain: 1.43 A/cm^2
Spacing with static pnp gain: 0.885 mm
n-base width, rough: 200 um
n-base hole mobility, rough: 450 cm^2/Vs
Duration of a 1 kV ramp: 1 us
Hole diffusion distance in ramp: 48.2 um
Undepleted n-base at 1 kV: 86.2 um
\end{verbatim}
